# Power-Law Saturation from Gamma-Distributed Site Reactivities in Atomic Layer Deposition: a numerical check

```python
# Result under test: if independent surface sites react irreversibly with
# first-order rate constants k that are gamma distributed (shape a, scale b),
# the mean vacant fraction is v(t) = (1 + b t)^(-a).
# Symbols: t time (s), k and b in 1/s, a dimensionless, mean rate = a b.
# Also tested: survivors' rates, apparent rate law, dose times, and the size
# of effects left out of the model, for a trimethylaluminium-like pulse.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, gammainc, gammaincc, polygamma
from scipy.stats import gamma as gamma_dist


def vacant(t, a, b):
    return (1 + b * t) ** (-a)


def dose_time(residual, a, b):
    return (residual ** (-1 / a) - 1) / b


def rate_classes(a, b, n=4000):
    """Rates and weights: trapezoid rule in ln k for the gamma density."""
    u = np.linspace(-38 / a, np.log(a + 12 * np.sqrt(a) + 50), n)
    x = np.exp(u)
    weight = np.exp(a * u - x - gammaln(a)) * (u[1] - u[0])
    return b * x, weight


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- inputs (rough typical or assumed round values) ----------
temperature = 473.0          # K
pressure_torr = 0.01         # Torr, precursor partial pressure
molar_mass = 72.09           # g/mol, trimethylaluminium monomer
sites_per_nm2 = 5.0
mean_sticking = 0.004        # reaction probability per collision with a site
shape = 2.0
full_growth = 0.1            # nm per cycle at saturation
residual = 0.01              # target vacant fraction
refresh_time = 0.05          # s, gas replacement time of the reactor
gap = 0.01                   # m, gas volume per reacting area
diffusivity = 0.015          # m^2/s, rough, precursor in about 1 Torr carrier
crowding = 0.3               # rate reduction at full coverage
floor_share = 0.01           # rate floor divided by mean rate

# ---------- collision rate and kinetic parameters ----------
mass = molar_mass * const.atomic_mass
thermal = const.k * temperature
pressure = pressure_torr * const.torr
gas_density = pressure / thermal
flux = pressure / np.sqrt(2 * np.pi * mass * thermal)
speed_unit = np.sqrt(thermal / mass)
one_way = quad(lambda z: z * np.exp(-z * z / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(gas_density * speed_unit * one_way / flux - 1) < 1e-8
site_density = sites_per_nm2 * 1e18
collision_rate = flux / site_density
mean_rate = mean_sticking * collision_rate
scale = mean_rate / shape
t_gamma = dose_time(residual, shape, scale)
t_equal = np.log(1 / residual) / mean_rate

# ---------- vacant fraction: quadrature over sites against formula ----------
for a, b in [(0.5, 3.0), (1.0, 0.7), (shape, scale), (7.3, 2.0)]:
    k, w = rate_classes(a, b)
    assert abs(w.sum() - 1) < 1e-8
    assert abs(w @ k / (a * b) - 1) < 1e-8
    assert abs((w @ k**2 - (w @ k) ** 2) / (a * b * b) - 1) < 1e-7
    for t in [0.01 / b, 1 / b, 9 / b, 100 / b]:
        v_sum = w @ np.exp(-k * t)
        assert abs(v_sum / vacant(t, a, b) - 1) < 1e-6
        assert v_sum > np.exp(-a * b * t)
        h = 1e-4 * (t + 1 / b) * min(1, b * t)
        slope = (w @ np.exp(-k * (t + h)) - w @ np.exp(-k * (t - h))) / (2 * h)
        assert abs(slope / (-a * b * v_sum ** (1 + 1 / a)) - 1) < 1e-5

# converse: numerical Laplace inversion of the decay returns the gamma density
for a, b, k_test in [(0.7, 3.0, 2.0), (2.0, 1.5, 4.0)]:
    density = mp.invertlaplace(lambda s: (1 + b * s) ** (-a), k_test,
                               method="talbot")
    assert abs(float(density) / gamma_dist.pdf(k_test, a, scale=b) - 1) < 1e-6

# narrow distribution: exponential decay with the stated leading correction
k, w = rate_classes(200.0, 1 / 200.0)
assert abs((w @ np.exp(-k)) / np.exp(-1) - (1 + 1 / 400)) < 2e-5

# ---------- individual sites, each reacting once at a random time ----------
rng = np.random.default_rng(7)
n_sites = 1_000_000
site_rate = rng.gamma(shape, scale, n_sites)
reaction_time = rng.exponential(1.0, n_sites) / site_rate
alive = reaction_time > t_equal
v_short = vacant(t_equal, shape, scale)
v_random = alive.mean()
assert abs(v_random - v_short) < 5 * np.sqrt(v_short * (1 - v_short) / n_sites)
survivor_mean = shape * scale / (1 + scale * t_equal)
assert abs(site_rate[alive].mean() / survivor_mean - 1) < 0.015
survivor_spread = site_rate[alive].std() / site_rate[alive].mean()
assert abs(survivor_spread * np.sqrt(shape) - 1) < 0.02

# ---------- dose times, waiting time, slow sites, barrier spread ----------
k, w = rate_classes(shape, scale)
t_numeric = brentq(lambda t: w @ np.exp(-k * t) - residual, 1e-4, 50)
assert abs(t_numeric / t_gamma - 1) < 1e-6
mean_wait = 1 / (scale * (shape - 1))
assert abs((w @ (1 / k)) / mean_wait - 1) < 1e-6
slow_limit = 0.1 * mean_rate
slow_initial = gammainc(shape, slow_limit / scale)
slow_late = gammainc(shape, slow_limit * (1 + scale * t_gamma) / scale)
slow_direct = quad(lambda q: gamma_dist.pdf(q, shape, scale=scale)
                   * np.exp(-q * t_gamma), 0, slow_limit)[0] / residual
assert abs(slow_direct - slow_late) < 1e-6
log_var = w @ np.log(k) ** 2 - (w @ np.log(k)) ** 2
assert abs(log_var / polygamma(1, shape) - 1) < 1e-6
barrier_spread = thermal / const.e * np.sqrt(polygamma(1, shape))

# ---------- other distribution: lognormal with same mean and variance ----------
sigma = np.sqrt(np.log(1 + 1 / shape))
z = np.linspace(-10, 10, 4001)
w_log = np.exp(-z * z / 2) / np.sqrt(2 * np.pi) * (z[1] - z[0])
k_log = mean_rate * np.exp(sigma * z - sigma**2 / 2)
assert abs(w_log @ k_log / mean_rate - 1) < 1e-8
assert abs((w_log @ k_log**2) / (w @ k**2) - 1) < 1e-7
v_log = w_log @ np.exp(-k_log * t_gamma)
t_log = brentq(lambda t: w_log @ np.exp(-k_log * t) - residual, 1e-3, 50)
assert v_log < residual

# ---------- rate floor added to every site ----------
k_floor = floor_share * mean_rate


def vacant_floor(t):
    return np.exp(-k_floor * t) * vacant(t, shape, scale)


t_floor = brentq(lambda t: vacant_floor(t) - residual, 1e-3, 50)
t_late = 200 / k_floor
late_weights = w * np.exp(-(k + k_floor) * t_late)
late_rate = late_weights @ (k + k_floor) / late_weights.sum()
assert abs(late_rate / k_floor - 1) < 0.02   # tail is exponential again


# ---------- full rate-class simulation with gas balance or crowding ----------
def simulate(crowd, refresh=None, load=0.0):
    """Time to the residual vacancy, and relative gas density at that time."""
    kc, wc = rate_classes(shape, scale, 300)

    def change(t, y):
        site, gas = y[:-1], y[-1]
        factor = gas * (1 - crowd * (1 - wc @ site))
        d_site = -kc * factor * site
        d_gas = 0.0 if refresh is None else (1 - gas) / refresh + load * (wc @ d_site)
        return np.append(d_site, d_gas)

    def reached(t, y):
        return wc @ y[:-1] - residual
    reached.terminal = True
    start = np.append(np.ones(len(kc)), 1.0 if refresh is None else 0.0)
    run = solve_ivp(change, (0, 20 * t_gamma), start, method="DOP853",
                    events=reached, rtol=1e-8, atol=1e-11)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][-1]


gas_load = site_density / (gas_density * gap)
t_reactor, gas_end = simulate(0.0, refresh_time, gas_load)
delay = refresh_time * (gas_end + gas_load * (1 - residual))
assert abs(t_reactor - t_gamma - delay) < 1e-5 * t_gamma
t_crowded, _ = simulate(crowding)
t_stretched = quad(lambda s: 1 / (1 - crowding * (1 - vacant(s, shape, scale))),
                   0, t_gamma)[0]
assert abs(t_crowded / t_stretched - 1) < 1e-5
diffusion_number = mean_rate * site_density / gas_density * gap / diffusivity
sticking_above_one = gammaincc(shape, shape / mean_sticking)

# ---------- output ----------
show("temperature", temperature, "K")
show("precursor partial pressure", pressure_torr, "Torr")
show("molar mass", molar_mass, "g/mol")
show("site density", sites_per_nm2, "per nm2")
show("mean reaction probability per collision", mean_sticking)
show("shape a", shape)
show("collision flux", flux * 1e-18, "per nm2 per s")
show("collisions per site", collision_rate, "1/s")
show("mean rate a*b", mean_rate, "1/s")
show("scale b", scale, "1/s")
for t in [0.03, 0.1, 0.3, 1.0, 3.0]:
    print(f"t = {t} s: vacant fraction gamma {vacant(t, shape, scale):.4g}, "
          f"equal sites {np.exp(-mean_rate * t):.3g}")
show("time to 1% vacant, gamma", t_gamma, "s")
show("time to 1% vacant, equal sites", t_equal, "s")
show("ratio of these times", t_gamma / t_equal)
show("exposure to 1% vacant, gamma", t_gamma * pressure_torr, "Torr s")
show("time to 0.1% vacant, gamma", dose_time(0.001, shape, scale), "s")
show("time to 0.1% vacant, equal sites", np.log(1000) / mean_rate, "s")
half_time = dose_time(0.5, shape, scale)
show("time to 50% vacant, gamma", half_time, "s")
show("t(1%)/t(50%), gamma", t_gamma / half_time)
show("t(1%)/t(50%), equal sites", np.log(100) / np.log(2))
show("mean reaction time, gamma", mean_wait, "s")
show("vacant after equal-site 1% time, formula", v_short)
show("same, simulation of 1e6 single sites", v_random)
show("saturated growth per cycle", full_growth, "nm")
show("growth per cycle with that short pulse", full_growth * (1 - v_short), "nm")
show("apparent reaction order 1+1/a", 1 + 1 / shape)
show("survivors' mean rate at gamma 1% time",
     shape * scale / (1 + scale * t_gamma), "1/s")
show("share of all sites slower than mean/10", slow_initial)
show("their share of vacancies at gamma 1% time", slow_late)
show("equivalent barrier spread (std)", barrier_spread, "eV")
show("lognormal rates: vacant at gamma 1% time", v_log)
show("lognormal rates: time to 1% vacant", t_log, "s")
show("assumed rate floor", k_floor, "1/s")
show("with floor: time to 1% vacant", t_floor, "s")
show("assumed gas refresh time", refresh_time, "s")
show("assumed gas volume per reacting area", gap * 1e3, "mm")
show("surface sites per gas molecule R", gas_load)
show("filling and depletion: time to 1% vacant", t_reactor, "s")
show("filling and depletion: delay", delay, "s")
show("assumed crowding parameter", crowding)
show("crowding: time to 1% vacant", t_crowded, "s")
show("assumed gas diffusivity", diffusivity * 1e4, "cm2/s")
show("initial uptake speed * gap / diffusivity", diffusion_number)
show("share of sites with reaction probability > 1", sticking_above_one, "", ".1e")
print("all tests passed")
```

Running it gives:

```
temperature: 473 K
precursor partial pressure: 0.01 Torr
molar mass: 72.09 g/mol
site density: 5 per nm2
mean reaction probability per collision: 0.004
shape a: 2
collision flux: 1.902e+04 per nm2 per s
collisions per site: 3805 1/s
mean rate a*b: 15.22 1/s
scale b: 7.609 1/s
t = 0.03 s: vacant fraction gamma 0.6628, equal sites 0.633
t = 0.1 s: vacant fraction gamma 0.3225, equal sites 0.218
t = 0.3 s: vacant fraction gamma 0.09279, equal sites 0.0104
t = 1.0 s: vacant fraction gamma 0.01349, equal sites 2.46e-07
t = 3.0 s: vacant fraction gamma 0.001761, equal sites 1.49e-20
time to 1% vacant, gamma: 1.183 s
time to 1% vacant, equal sites: 0.3026 s
ratio of these times: 3.909
exposure to 1% vacant, gamma: 0.01183 Torr s
time to 0.1% vacant, gamma: 4.024 s
time to 0.1% vacant, equal sites: 0.4539 s
time to 50% vacant, gamma: 0.05444 s
t(1%)/t(50%), gamma: 21.73
t(1%)/t(50%), equal sites: 6.644
mean reaction time, gamma: 0.1314 s
vacant after equal-site 1% time, formula: 0.09168
same, simulation of 1e6 single sites: 0.09197
saturated growth per cycle: 0.1 nm
growth per cycle with that short pulse: 0.09083 nm
apparent reaction order 1+1/a: 1.5
survivors' mean rate at gamma 1% time: 1.522 1/s
share of all sites slower than mean/10: 0.01752
their share of vacancies at gamma 1% time: 0.594
equivalent barrier spread (std): 0.03273 eV
lognormal rates: vacant at gamma 1% time: 0.00153
lognormal rates: time to 1% vacant: 0.6623 s
assumed rate floor: 0.1522 1/s
with floor: time to 1% vacant: 1.079 s
assumed gas refresh time: 0.05 s
assumed gas volume per reacting area: 10 mm
surface sites per gas molecule R: 2.449
filling and depletion: time to 1% vacant: 1.354 s
filling and depletion: delay: 0.1711 s
assumed crowding parameter: 0.3
crowding: time to 1% vacant: 1.626 s
assumed gas diffusivity: 150 cm2/s
initial uptake speed * gap / diffusivity: 0.2485
share of sites with reaction probability > 1: 3.6e-215
all tests passed
```
